# Donor freeze-out in a monolayer: half or full binding energy: a numerical check

```python
"""
Freeze-out of electrons in a monolayer with donors and compensating acceptors.

Result under test:
    n (n + NA) / (ND - NA - n) = K(T),   K = (Nc / g) exp(-Ed / kT)
    -d ln n / d(1/kT) = s (Ed + kT)
    s = 1 / (1 + n/(n + NA) + n/(ND - NA - n))
so s is near 1/2 for NA << n << ND, and near 1 for n << NA, ND - NA.

n  : mobile electron density          ND, NA : donor, acceptor densities
Ed : donor binding energy             Nc     : effective band density
g  : degeneracy of the bound state    s      : d ln n / d ln K
Densities are in cm^-2, energies in eV, temperatures in K.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

KB = const.k / const.e
MASS_RATIO = 0.5
MASS = MASS_RATIO * const.m_e
BAND_DEG = 4            # two spins times two valleys
DONOR_DEG = 4           # same flavours in the bound state
ED = 0.100
ND = 3e11
NA_CLEAN = 1e9
NA_ORDINARY = 1e11
BOX_CM = 1e-3           # side of the square sample in the canonical sum

# Rough inputs used only to size neglected effects
SECOND_BINDING = 0.1 * ED    # binding of a second electron on a donor
EXCITED_BINDING = 0.25 * ED  # three excited orbitals at this depth
BAND_SPLITTING = 0.003       # spin splitting of the conduction band
KAPPA = 10.0                 # mean permittivity of the surroundings


def band_density(temp):
    per_m2 = BAND_DEG * MASS * const.k * temp / (2 * np.pi * const.hbar**2)
    return per_m2 * 1e-4


def mass_action_constant(temp):
    return band_density(temp) / DONOR_DEG * np.exp(-ED / (KB * temp))


def density_from_constant(k_val, nd, na):
    """Positive root of the neutrality quadratic, free of cancellation."""
    b = na + k_val
    c = k_val * (nd - na)
    return 2 * c / (b + np.sqrt(b * b + 4 * c))


def density(temp, na):
    return density_from_constant(mass_action_constant(temp), ND, na)


def log_slope(n, nd, na):
    return 1 / (1 + n / (n + na) + n / (nd - na - n))


def canonical_density(temp, na):
    """Mean density from a fixed number of electrons shared between donors
    and the plane waves of a periodic box; no chemical potential is used."""
    kt = KB * temp
    area = BOX_CM**2
    donors = round(ND * area)
    electrons = donors - round(na * area)
    j = np.arange(-20000, 20001)
    unit = (const.hbar * 2 * np.pi / (BOX_CM * 1e-2))**2 / (2 * MASS)
    one_axis = np.exp(-unit / const.e * j.astype(float)**2 / kt).sum()
    one_particle = BAND_DEG * one_axis**2
    free = np.arange(electrons + 1)
    bound = electrons - free
    log_weight = (gammaln(donors + 1) - gammaln(bound + 1)
                  - gammaln(donors - bound + 1)
                  + bound * (np.log(DONOR_DEG) + ED / kt)
                  + free * np.log(one_particle) - gammaln(free + 1))
    weight = np.exp(log_weight - log_weight.max())
    return (free * weight).sum() / weight.sum() / area


def arrhenius_slope(density_function, temp, h=1e-3):
    """-d ln n / d(1/kT) in eV by a central difference."""
    beta = 1 / (KB * temp)
    colder = density_function(temp / (1 + h))
    hotter = density_function(temp / (1 - h))
    return -(np.log(colder) - np.log(hotter)) / (2 * h * beta)


def extended_density(temp, na, fermi=False, double=False,
                     excited=False, split=False):
    """Density from a root search for the chemical potential, with optional
    effects that the simple model leaves out."""
    kt = KB * temp
    nc = band_density(temp)
    occupation = np.log1p if fermi else (lambda y: y)
    upper = np.exp(-BAND_SPLITTING / kt) if split else 1.0

    def electrons(eta):
        x = np.exp(eta)
        return nc * 0.5 * (occupation(x) + occupation(x * upper))

    def imbalance(eta):
        single = DONOR_DEG * np.exp(eta + ED / kt)
        if excited:
            single += 3 * DONOR_DEG * np.exp(eta + EXCITED_BINDING / kt)
        pair = 0.0
        if double:
            pairs = DONOR_DEG * (DONOR_DEG - 1) / 2
            pair = pairs * np.exp(2 * eta + (ED + SECOND_BINDING) / kt)
        donor_charge = (1 - pair) / (1 + single + pair)
        return electrons(eta) + na - ND * donor_charge

    return electrons(brentq(imbalance, -80, 5, xtol=1e-13, rtol=1e-13))


# Special temperatures of the clean sheet
def temperature_for_constant(k_val):
    return brentq(lambda t: np.log(mass_action_constant(t) / k_val), 20, 5000)


def temperature_for_slope(target, na):
    return brentq(lambda t: log_slope(density(t, na), ND, na) - target,
                  30, 5000)


t_half = temperature_for_constant(NA_CLEAN)
t_cross = brentq(lambda t: np.log(density(t, NA_CLEAN) / NA_CLEAN), 30, 500)
t_cold = 70.0
temperatures = [300.0, 200.0, t_half, 100.0, 80.0, t_cold]

# Canonical sums against the mass-action density and the slope formula.
# The tolerance covers finite-size terms of order 1/(number of acceptors).
worst_density = worst_slope = 0.0
for na in (NA_CLEAN, NA_ORDINARY):
    for temp in temperatures:
        n = density(temp, na)
        counted = canonical_density(temp, na)
        worst_density = max(worst_density, abs(counted / n - 1))
        measured = arrhenius_slope(lambda t: canonical_density(t, na), temp)
        predicted = log_slope(n, ND, na) * (ED + KB * temp)
        worst_slope = max(worst_slope, abs(measured / predicted - 1))
assert worst_density < 3e-3
assert worst_slope < 3e-3

# The two limiting laws against the canonical sums; the tolerances lie
# somewhat above the first neglected terms, sqrt(NA/ND) and n/NA.
root_law = np.sqrt(ND * mass_action_constant(t_half))
linear_law = mass_action_constant(t_cold) * (ND - NA_CLEAN) / NA_CLEAN
root_error = root_law / canonical_density(t_half, NA_CLEAN) - 1
linear_error = linear_law / canonical_density(t_cold, NA_CLEAN) - 1
assert abs(root_error) < 0.07
assert abs(linear_error) < 0.02


# Slopes in ln K by finite differences of the solved density
def numerical_log_slope(k_val, na, h=1e-2):
    up = density_from_constant(k_val * np.exp(h), ND, na)
    down = density_from_constant(k_val * np.exp(-h), ND, na)
    return np.log(up / down) / (2 * h)


assert abs(numerical_log_slope(1e5, 1.0) - 0.5) < 1e-3     # NA << n << ND
assert abs(numerical_log_slope(1e2, 1e9) - 1.0) < 1e-3     # n << NA
saturated_slope = numerical_log_slope(100 * ND, NA_CLEAN)
assert saturated_slope < 0.02                              # n >> NA, no freeze-out

# Slope one half at K = NA, and how flat the slope is there
flatness = {}
for na in (NA_CLEAN, NA_ORDINARY):
    h = 1e-2
    middle = numerical_log_slope(na, na)
    assert abs(middle - 0.5) < 1e-4
    n_mid = density_from_constant(na, ND, na)
    assert abs(n_mid / (np.sqrt(na * ND) - na) - 1) < 1e-10
    change = (numerical_log_slope(na * np.exp(h), na)
              - numerical_log_slope(na * np.exp(-h), na)) / (2 * h)
    flatness[na] = change / middle
    assert abs(flatness[na] / (-0.5 * np.sqrt(na / ND)) - 1) < 2e-3
    scan = [numerical_log_slope(k, na) for k in np.logspace(3, 14, 60)]
    assert np.all(np.diff(scan) < 0)

# The search for the chemical potential reproduces the simple density
for na in (NA_CLEAN, NA_ORDINARY):
    for temp in temperatures:
        assert abs(extended_density(temp, na) / density(temp, na) - 1) < 1e-7

# Activation energies with the band's temperature factor removed
half_energy = (arrhenius_slope(lambda t: density(t, NA_CLEAN), t_half)
               - KB * t_half / 2)
full_energy = (arrhenius_slope(lambda t: density(t, NA_CLEAN), t_cold)
               - KB * t_cold)
assert abs(half_energy - ED / 2) < 1e-4
assert abs(full_energy - ED) < 0.02 * ED

everything = dict(fermi=True, double=True, excited=True, split=True)
half_extended = (arrhenius_slope(
    lambda t: extended_density(t, NA_CLEAN, **everything), t_half)
    - KB * t_half / 2)
full_extended = (arrhenius_slope(
    lambda t: extended_density(t, NA_CLEAN, **everything), t_cold)
    - KB * t_cold)
assert abs(half_extended - ED / 2) < 0.005
assert abs(full_extended - ED) < 0.005

# Printed example
print(f"mass {MASS_RATIO} m_e, band deg. {BAND_DEG}, donor deg. {DONOR_DEG}")
print(f"Ed = {ED*1e3:.0f} meV, ND = {ND:.1e} cm^-2")
print(f"NA: clean {NA_CLEAN:.1e}, ordinary {NA_ORDINARY:.1e} cm^-2")
print(f"Nc at 300 K = {band_density(300):.3e} cm^-2")
for name, na in (("clean", NA_CLEAN), ("ordinary", NA_ORDINARY)):
    print(f"{name} sheet: T(K) kT(meV) K(cm^-2) n(cm^-2) s slope(meV)")
    for temp in temperatures:
        n = density(temp, na)
        s = log_slope(n, ND, na)
        print(f"{temp:6.1f} {KB*temp*1e3:6.2f} {mass_action_constant(temp):.3e}"
              f" {n:.3e} {s:.3f} {s*(ED+KB*temp)*1e3:6.1f}")
print(f"clean: s = 1/2 at T = {t_half:.1f} K")
print(f"clean: n = NA at T = {t_cross:.1f} K, "
      f"s = {log_slope(NA_CLEAN, ND, NA_CLEAN):.3f}")
for name, na in (("clean", NA_CLEAN), ("ordinary", NA_ORDINARY)):
    print(f"{name}: s = 0.55 at {temperature_for_slope(0.55, na):.0f} K, "
          f"0.45 at {temperature_for_slope(0.45, na):.0f} K")
    print(f"{name}: ds/dln n at s = 1/2: {flatness[na]:.4f}")
print(f"slope of ln(n/sqrt T) at {t_half:.1f} K: {half_energy*1e3:.2f} meV")
print(f"slope of ln(n/T) at {t_cold:.0f} K: {full_energy*1e3:.2f} meV")
print(f"s at K = 100 ND (saturation): {saturated_slope:.4f}")
print(f"root law at {t_half:.1f} K: {root_law:.3e} cm^-2, "
      f"error {root_error*100:.1f} %")
print(f"linear law at {t_cold:.0f} K: {linear_law:.3e} cm^-2, "
      f"error {linear_error*100:.1f} %")
print(f"canonical sum, worst deviation: n {worst_density*100:.3f} %, "
      f"slope {worst_slope*100:.3f} %")
print(f"rough inputs: 2nd electron {SECOND_BINDING*1e3:.0f} meV, "
      f"excited {EXCITED_BINDING*1e3:.0f} meV")
print(f"rough inputs: splitting {BAND_SPLITTING*1e3:.0f} meV, "
      f"permittivity {KAPPA:.0f}")
print("clean, change of n in %: T(K) Fermi double excited split all")
for temp in (300.0, t_half, t_cold):
    base = density(temp, NA_CLEAN)
    options = [dict(fermi=True), dict(double=True), dict(excited=True),
               dict(split=True), everything]
    changes = [100 * (extended_density(temp, NA_CLEAN, **o) / base - 1)
               for o in options]
    print(f"{temp:6.1f} " + " ".join(f"{c:7.2f}" for c in changes))
print(f"these four effects: slope of ln(n/sqrt T) {half_extended*1e3:.1f} meV "
      f"at {t_half:.1f} K")
print(f"these four effects: slope of ln(n/T) {full_extended*1e3:.1f} meV "
      f"at {t_cold:.0f} K")
coulomb = const.e / (4 * np.pi * const.epsilon_0 * KAPPA)   # V m
for name, na in (("clean", NA_CLEAN), ("ordinary", NA_ORDINARY)):
    charged = density(t_half, na) + 2 * na
    disorder = coulomb * np.sqrt(charged * 1e4)
    print(f"{name}: energy of one charge pair at mean spacing, {t_half:.1f} K: {disorder*1e3:.1f} meV")
decay = const.hbar / np.sqrt(2 * MASS * ED * const.e)
spacing = 1 / np.sqrt(ND * 1e4)
print(f"donor decay length {decay*1e9:.2f} nm, spacing {spacing*1e9:.1f} nm")
print(f"field Ed/(e decay length) = {ED/decay*1e-8:.2f} MV/cm")
print(f"clean: electrons in 10 x 10 um at {t_cold:.0f} K: "
      f"{density(t_cold, NA_CLEAN)*1e-6:.1f}")
print("all assertions hold")
```

Printed output:

```
mass 0.5 m_e, band deg. 4, donor deg. 4
Ed = 100 meV, ND = 3.0e+11 cm^-2
NA: clean 1.0e+09, ordinary 1.0e+11 cm^-2
Nc at 300 K = 1.080e+13 cm^-2
clean sheet: T(K) kT(meV) K(cm^-2) n(cm^-2) s slope(meV)
 300.0  25.85 5.642e+10 1.043e+11 0.396   49.8
 200.0  17.23 5.437e+09 3.723e+10 0.473   55.4
 159.6  13.76 1.000e+09 1.632e+10 0.500   56.9
 100.0   8.62 8.212e+06 1.142e+09 0.651   70.7
  80.0   6.89 3.611e+05 9.826e+07 0.918   98.1
  70.0   6.03 3.978e+04 1.175e+07 0.988  104.8
ordinary sheet: T(K) kT(meV) K(cm^-2) n(cm^-2) s slope(meV)
 300.0  25.85 5.642e+10 5.370e+10 0.583   73.3
 200.0  17.23 5.437e+09 9.464e+09 0.880  103.2
 159.6  13.76 1.000e+09 1.943e+09 0.972  110.6
 100.0   8.62 8.212e+06 1.642e+07 1.000  108.6
  80.0   6.89 3.611e+05 7.221e+05 1.000  106.9
  70.0   6.03 3.978e+04 7.955e+04 1.000  106.0
clean: s = 1/2 at T = 159.6 K
clean: n = NA at T = 98.4 K, s = 0.665
clean: s = 0.55 at 120 K, 0.45 at 232 K
clean: ds/dln n at s = 1/2: -0.0289
ordinary: s = 0.55 at 315 K, 0.45 at 368 K
ordinary: ds/dln n at s = 1/2: -0.2887
slope of ln(n/sqrt T) at 159.6 K: 50.00 meV
slope of ln(n/T) at 70 K: 98.78 meV
s at K = 100 ND (saturation): 0.0097
root law at 159.6 K: 1.732e+10 cm^-2, error 6.1 %
linear law at 70 K: 1.189e+07 cm^-2, error 1.3 %
canonical sum, worst deviation: n 0.096 %, slope 0.018 %
rough inputs: 2nd electron 10 meV, excited 25 meV
rough inputs: splitting 3 meV, permittivity 10
clean, change of n in %: T(K) Fermi double excited split all
 300.0   -0.19   -3.07   -5.92   -2.21  -10.79
 159.6   -0.07   -7.17   -0.64   -5.03  -13.02
  70.0   -0.00   -1.06   -0.00  -19.41  -20.27
these four effects: slope of ln(n/sqrt T) 52.1 meV at 159.6 K
these four effects: slope of ln(n/T) 99.2 meV at 70 K
clean: energy of one charge pair at mean spacing, 159.6 K: 1.9 meV
ordinary: energy of one charge pair at mean spacing, 159.6 K: 6.5 meV
donor decay length 0.87 nm, spacing 18.3 nm
field Ed/(e decay length) = 1.15 MV/cm
clean: electrons in 10 x 10 um at 70 K: 11.8
all assertions hold
```
